# Counting the ferroelectric domain states of Ca3Ti2O7: test program

```python
"""Domain states of Ca3Ti2O7 for the symmetry reduction I4/mmm -> A2_1am.

Result under test: number of states = (point-group ratio 16/4)
x (primitive-cell ratio 2) = 8, i.e. four polarizations, two variants each.
The states are counted by applying every parent operation to a distorted
crystal; the parent operations are themselves found by search.

Symbols: R = octahedral rotation about c, T = octahedral tilt about an
in-plane axis, arm = wave vector k in units 2 pi/a, P = polarization.
Positions are in units (a, a, c); displacements are Cartesian, in nm.
Geometry, angles, P and permittivity are rough round model inputs.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e, epsilon_0

a_nm, c_nm = 0.383, 1.94
rotation_deg, tilt_deg = 10.0, 9.0
P_uC = 8.0                  # uC/cm2
field_MV = 0.2              # MV/cm
temperature = 300.0         # K
axis_difference = 0.001     # (b_o - a_o) / mean
permittivity = 30.0
cube_nm = 10.0
scale = np.array([a_nm, a_nm, c_nm])
ARM1, ARM2 = np.array([.5, .5, 0]), np.array([.5, -.5, 0])
N1 = np.array([1., 1., 0]) / np.sqrt(2)
N2 = np.array([1., -1., 0]) / np.sqrt(2)
Z = np.array([0., 0., 1.])

# The 16 rotations and reflections that keep a tetragonal lattice.
POINT_OPS = []
for swap, sx, sy, sz in itertools.product((0, 1), (1, -1), (1, -1), (1, -1)):
    W = np.zeros((3, 3))
    W[0, swap], W[1, 1 - swap], W[2, 2] = sx, sy, sz
    POINT_OPS.append(W)


def build(n_c):
    """Undistorted crystal in a 2 x 2 x n_c periodic box."""
    basis = [("Ca", 0, 0, .5), ("O", 0, 0, 0)]
    for s in (1, -1):
        basis += [("Ca", 0, 0, .31 * s), ("Ti", 0, 0, .10 * s),
                  ("O", 0, 0, .20 * s), ("O", .5, 0, .10 * s),
                  ("O", 0, .5, .10 * s)]
    pos, kind, home, side = [], [], [], []
    for i, j, l in itertools.product(range(2), range(2), range(n_c)):
        for centre in (0.0, 0.5):
            cell = np.array([i, j, l]) + centre
            for name, x, y, z in basis:
                pos.append(cell + np.array([x, y, z]))
                kind.append(name)
                home.append(cell)
                side.append(np.sign(z))
    return dict(pos=np.array(pos), kind=np.array(kind), home=np.array(home),
                side=np.array(side), box=np.array([2., 2., float(n_c)]))


def nearest(d, box):
    return d - box * np.rint(d / box)


def find_symmetry(crystal, pos):
    """All operations (W, t, atom permutation) found by direct search."""
    kind, box = crystal["kind"], crystal["box"]
    same = kind[:, None] == kind[None, :]
    ti = np.flatnonzero(kind == "Ti")
    found = []
    for W in POINT_OPS:
        turned = pos @ W.T
        for target in ti:
            t = pos[target] - turned[ti[0]]
            d = nearest((turned + t)[:, None] - pos[None], box)
            hit = (np.abs(d) < 1e-6).all(axis=2) & same
            if hit.any(axis=1).all():
                found.append((W, t, hit.argmax(axis=1)))
    return found


def find_bonds(crystal):
    bonds = []
    for i in np.flatnonzero(crystal["kind"] == "Ti"):
        d = nearest(crystal["pos"] - crystal["pos"][i], crystal["box"]) * scale
        near = (crystal["kind"] == "O") & (np.linalg.norm(d, axis=1) < 0.25)
        assert near.sum() == 6
        bonds += [(i, o, d[o]) for o in np.flatnonzero(near)]
    return bonds


def octahedral_mode(crystal, arm, axis, rotation, tilt):
    """Linearized rigid-octahedron displacements; angles in radians."""
    u = np.zeros_like(crystal["pos"])
    assigned = set()
    for i, o, r in find_bonds(crystal):
        sign = np.cos(2 * np.pi * arm @ crystal["home"][i])
        omega = sign * (rotation * Z + crystal["side"][i] * tilt * axis)
        move = np.cross(omega, r)
        if o in assigned:    # octahedra sharing an oxygen must agree
            assert np.allclose(u[o], move, atol=1e-10)
        u[o] = move
        assigned.add(o)
    return u


def act(op, u):
    W, _, perm = op
    v = np.empty_like(u)
    v[perm] = u @ W.T
    return v


def same_field(u, v):
    return np.abs(u - v).max() < 1e-8


def orbit(ops, u):
    """Distinct images of u, and the operations that leave u unchanged."""
    states, stabilizer = [], []
    for op in ops:
        v = act(op, u)
        if same_field(v, u):
            stabilizer.append(op)
        if not any(same_field(v, s) for s, _ in states):
            states.append((v, op[0]))
    return states, stabilizer


def is_identity(W):
    return np.allclose(W, np.eye(3))


def count_factors(ops, stabilizer):
    """Orientation and translation factors, and number of polar axes."""
    point = {tuple(W.ravel()) for W, _, _ in stabilizer}
    orient = len(POINT_OPS) / len(point)
    trans = (sum(is_identity(W) for W, _, _ in ops)
             / sum(is_identity(W) for W, _, _ in stabilizer))
    polar = np.trace(np.mean([W for W, _, _ in stabilizer], axis=0))
    return round(orient), round(trans), round(polar)


def axial_shifts(stabilizer, axis, determinant):
    """Shift along axis (fraction of its repeat) of twofold operations
    (determinant +1) or of vertical planes containing axis (-1)."""
    shifts = set()
    for W, t, _ in stabilizer:
        vertical = determinant > 0 or W[2, 2] > 0
        if (np.isclose(np.linalg.det(W), determinant) and vertical
                and np.allclose(W @ axis, axis) and not is_identity(W)):
            shifts.add(float(round(t @ axis / np.sqrt(2), 6) % 1))
    return shifts


crystal = build(1)
parent = find_symmetry(crystal, crystal["pos"])
n_lattice = sum(is_identity(W) for W, _, _ in parent)
assert n_lattice == 8 and len(parent) == 16 * n_lattice
theta, phi = np.radians([rotation_deg, tilt_deg])
u0 = octahedral_mode(crystal, ARM1, N1, theta, phi)
states, stabilizer = orbit(parent, u0)
orient, trans, polar = count_factors(parent, stabilizer)

# Coset formula from the two lattices and point groups against the count.
primitive_I = abs(np.linalg.det([[-.5, .5, .5], [.5, -.5, .5], [.5, .5, -.5]]))
primitive_A = abs(np.linalg.det([[1, 1, 0], [-.5, .5, .5], [-.5, .5, -.5]]))
lattice_ratio = primitive_A / primitive_I
assert np.isclose(lattice_ratio, trans)
assert len(states) == round(16 / 4 * lattice_ratio) == orient * trans
assert orient == 4 and polar == 1

# The remaining group is A2_1am.
screws = axial_shifts(stabilizer, N1, 1)
glides = axial_shifts(stabilizer, N1, -1)
assert screws == {0.5} and glides == {0.5}
mirror = np.diag([1., 1., -1.])
assert any(np.allclose(W, mirror)
           and np.allclose(nearest(t, crystal["box"])[:2], 0, atol=1e-8)
           for W, t, _ in stabilizer)


def has_translation(group, vector):
    return any(is_identity(W) and
               np.allclose(nearest(t - vector, crystal["box"]), 0, atol=1e-8)
               for W, t, _ in group)


assert has_translation(stabilizer, np.array([-.5, .5, .5]))
assert has_translation(parent, np.array([.5, .5, .5]))
assert not has_translation(stabilizer, np.array([.5, .5, .5]))

# Any further displacement allowed by the remaining group keeps the count.
rng = np.random.default_rng(4)
noise = 0.01 * rng.normal(size=u0.shape)
allowed = np.mean([act(g, noise) for g in stabilizer], axis=0)
full_states, _ = orbit(parent, u0 + allowed)
assert len(full_states) == len(states)
ti_shift = allowed[crystal["kind"] == "Ti"].mean(axis=0)
assert np.linalg.norm(ti_shift) > 1e-5
assert np.allclose(np.cross(ti_shift, N1), 0, atol=1e-10)
distorted = find_symmetry(crystal, crystal["pos"] + (u0 + allowed) / scale)
assert len(distorted) == len(stabilizer)

# Mode amplitudes by projection; P turns with the operation as a vector.
patterns = [octahedral_mode(crystal, k, n, r, t)
            for k, n in ((ARM1, N1), (ARM2, N2)) for r, t in ((1, 0), (0, 1))]


def amplitudes(u):
    return np.array([np.sum(u * p) / np.sum(p * p) for p in patterns])


for op in parent:
    R1, T1, R2, T2 = amplitudes(act(op, u0))
    predicted = (R1 * T1 * N1 + R2 * T2 * N2) / (theta * phi)
    assert np.allclose(predicted, op[0] @ N1, atol=1e-8)

lost = next(op for op in parent if is_identity(op[0]) and np.allclose(
    nearest(op[1] - .5, crystal["box"]), 0, atol=1e-8))
assert np.allclose(amplitudes(act(lost, u0)), -amplitudes(u0), atol=1e-10)

P_states = np.array([W @ N1 for _, W in states]) * P_uC
directions, multiplicity = np.unique(np.round(P_states, 6) + 0.0, axis=0,
                                     return_counts=True)
assert len(directions) == 4 and set(multiplicity) == {2}
cosines = np.rint(P_states @ N1 / P_uC).astype(int)
n_same, n_reverse, n_right = [int(np.sum(cosines == x)) for x in (1, -1, 0)]
n_same -= 1                 # remove the reference state itself
assert (n_same, n_reverse, n_right) == (1, 2, 4)
strain = np.outer(N2, N2) - np.outer(N1, N1)
strains = np.array([(W @ strain @ W.T).ravel() for _, W in states])
strain_classes, strain_sizes = np.unique(np.round(strains, 6) + 0.0, axis=0,
                                         return_counts=True)
assert len(strain_classes) == 2 and set(strain_sizes) == {4}

# Other combinations of the same distortions.
cases = {
    "rotation only": octahedral_mode(crystal, ARM1, N1, theta, 0),
    "tilt only": octahedral_mode(crystal, ARM1, N1, 0, phi),
    "different arms": (octahedral_mode(crystal, ARM1, N1, theta, 0)
                       + octahedral_mode(crystal, ARM2, N2, 0, phi)),
    "tilt axis across k": octahedral_mode(crystal, ARM1, N2, theta, phi)}
contrast = {}
for name, u in cases.items():
    images, stab = orbit(parent, u)
    factors = count_factors(parent, stab)
    assert len(images) == factors[0] * factors[1]
    contrast[name] = (len(images),) + factors
    if name == "tilt axis across k":
        other_shifts = axial_shifts(stab, N2, 1)
assert contrast["rotation only"] == (4, 2, 2, 0)
assert contrast["tilt only"] == (4, 2, 2, 0)
assert contrast["different arms"] == (8, 2, 4, 0)
assert contrast["tilt axis across k"] == (8, 4, 2, 1)
assert other_shifts == {0.0, 0.5}

# Cell convergence: twice the length along c.
large = build(2)
large_ops = find_symmetry(large, large["pos"])
large_states, _ = orbit(large_ops, octahedral_mode(large, ARM1, N1, theta, phi))
cell_shift = len(large_states) - len(states)
assert cell_shift == 0

# Splitting by a field along [110]; 1 uC/cm2 = 0.01 C/m2.
volume_nm3 = primitive_A * a_nm**2 * c_nm
E_SI, P_SI = field_MV * 1e8, P_uC * 0.01
energy_meV = (-(P_states @ N1) * 0.01 * E_SI * volume_nm3 * 1e-27
              / q_e * 1e3)
levels, level_sizes = np.unique(np.round(energy_meV, 6) + 0.0,
                                return_counts=True)
assert list(level_sizes) == [2, 4, 2]
thermal_meV = k_B * temperature / q_e * 1e3
cube_eV = P_SI * E_SI * (cube_nm * 1e-9)**3 / q_e
induced_uC = epsilon_0 * (permittivity - 1) * E_SI * 100

# Misorientation of two ferroelastic domains joined without a gap.
half = axis_difference / 2
F1, F2 = np.eye(3) + half * strain, np.eye(3) - half * strain


def angle(v):
    return np.degrees(np.arctan2(v[1], v[0]))


def misorientation(line):
    assert np.isclose(np.linalg.norm(F1 @ line), np.linalg.norm(F2 @ line))
    turn = angle(F1 @ line) - angle(F2 @ line)
    return angle(F1 @ N1) - (angle(F2 @ N2) + turn) - 90


twist_x = misorientation(np.array([1., 0, 0]))
twist_y = misorientation(np.array([0., 1, 0]))
twist_formula = 2 * np.degrees(np.arctan((1 + half) / (1 - half))) - 90
assert np.isclose(twist_x, twist_formula, atol=1e-9)
assert np.isclose(twist_y, -twist_formula, atol=1e-9)
stretch = max(np.linalg.norm(r + u0[o]) / np.linalg.norm(r) - 1
              for _, o, r in find_bonds(crystal))
assert 0 < stretch < (theta**2 + phi**2) / 2

print(f"input a, c: {a_nm:.3f}, {c_nm:.2f} nm")
print(f"input rotation, tilt: {rotation_deg:.0f}, {tilt_deg:.0f} deg")
print(f"input polarization: {P_uC:.1f} uC/cm2")
print(f"atoms in test box: {len(crystal['pos'])}")
print(f"parent operations in box: {len(parent)}")
print(f"operations kept in box: {len(stabilizer)}")
print(f"parent point-group order: {len(POINT_OPS)}")
print(f"ferroelectric point-group order: {len(POINT_OPS) // orient}")
print(f"primitive volume, parent: {primitive_I:.1f} a^2 c")
print(f"primitive volume, ferroelectric: {primitive_A:.1f} a^2 c")
print(f"orientations: {orient}")
print(f"translational variants: {trans}")
print(f"domain states counted: {len(states)}")
print(f"change of count on doubling cell: {cell_shift}")
print(f"twofold shifts along a_o: {sorted(screws)} a_o")
print("state: arm, R (deg), T (deg), Px, Py (uC/cm2)")
for number, ((u, _), P) in enumerate(zip(states, P_states), 1):
    q = np.degrees(amplitudes(u))
    arm = 1 if abs(q[0]) > 1 else 2
    R, T = q[2 * arm - 2:2 * arm]
    print(f"{number}: k{arm}, {R:+.0f}, {T:+.0f}, {P[0]:+.2f}, {P[1]:+.2f}")
print(f"other states with same P: {n_same}")
print(f"states with reversed P: {n_reverse}")
print(f"states with P turned 90 deg: {n_right}")
print(f"ferroelastic classes: {len(strain_classes)}")
print(f"states per ferroelastic class: {strain_sizes[0]}")
print("contrast: total, orientations, translations, polar axes")
for name, values in contrast.items():
    print(f"{name}: " + ", ".join(str(v) for v in values))
print(f"twofold shifts, tilt across k: {sorted(other_shifts)} repeat")
print(f"field along [110]: {field_MV:.1f} MV/cm")
print(f"ferroelectric primitive volume: {volume_nm3:.4f} nm3")
for level, size in zip(levels, level_sizes):
    print(f"field energy per cell: {level:+.2f} meV, {size} states")
print(f"kT at {temperature:.0f} K: {thermal_meV:.1f} meV")
print(f"P E times volume, {cube_nm:.0f} nm cube: {cube_eV:.1f} eV")
print(f"input relative permittivity: {permittivity:.0f}")
print(f"field-induced polarization: {induced_uC:.2f} uC/cm2")
print(f"induced / spontaneous P: {100 * induced_uC / P_uC:.1f} percent")
print(f"input in-plane axis difference: {100 * axis_difference:.1f} percent")
print(f"misorientation, two walls: {twist_x:+.3f}, {twist_y:+.3f} deg")
print(f"largest linearized bond stretch: {100 * stretch:.2f} percent")
print("no test failed")
```

Output:

```
input a, c: 0.383, 1.94 nm
input rotation, tilt: 10, 9 deg
input polarization: 8.0 uC/cm2
atoms in test box: 96
parent operations in box: 128
operations kept in box: 16
parent point-group order: 16
ferroelectric point-group order: 4
primitive volume, parent: 0.5 a^2 c
primitive volume, ferroelectric: 1.0 a^2 c
orientations: 4
translational variants: 2
domain states counted: 8
change of count on doubling cell: 0
twofold shifts along a_o: [0.5] a_o
state: arm, R (deg), T (deg), Px, Py (uC/cm2)
1: k1, +10, +9, +5.66, +5.66
2: k1, -10, -9, +5.66, +5.66
3: k2, -10, -9, +5.66, -5.66
4: k2, +10, +9, +5.66, -5.66
5: k2, -10, +9, -5.66, +5.66
6: k2, +10, -9, -5.66, +5.66
7: k1, +10, -9, -5.66, -5.66
8: k1, -10, +9, -5.66, -5.66
other states with same P: 1
states with reversed P: 2
states with P turned 90 deg: 4
ferroelastic classes: 2
states per ferroelastic class: 4
contrast: total, orientations, translations, polar axes
rotation only: 4, 2, 2, 0
tilt only: 4, 2, 2, 0
different arms: 8, 2, 4, 0
tilt axis across k: 8, 4, 2, 1
twofold shifts, tilt across k: [0.0, 0.5] repeat
field along [110]: 0.2 MV/cm
ferroelectric primitive volume: 0.2846 nm3
field energy per cell: -2.84 meV, 2 states
field energy per cell: +0.00 meV, 4 states
field energy per cell: +2.84 meV, 2 states
kT at 300 K: 25.9 meV
P E times volume, 10 nm cube: 10.0 eV
input relative permittivity: 30
field-induced polarization: 0.51 uC/cm2
induced / spontaneous P: 6.4 percent
input in-plane axis difference: 0.1 percent
misorientation, two walls: +0.057, -0.057 deg
largest linearized bond stretch: 2.12 percent
no test failed
```
